**Global gap of two coupled, inverted parabolic bands**

An electron band of mass m1 and a hole band of mass m2 overlap by Δ and are coupled by a constant V. Their global gap is 4V√(m1m2)/(m1+m2) when Δ ≥ V|m1−m2|/√(m1m2). The program diagonalises the two-band matrix on a grid of wavevectors and asserts the gap, edge energies, edge positions, electron weights and smallest vertical gap for four parameter sets. It also asserts that one edge moves to k = 0 below the threshold overlap, where a different gap formula holds. For m1 = 0.03, m2 = 0.30, Δ = 40 meV and V = 3 meV, the output shows a global gap of 3.45 meV and a smallest vertical gap of 6.0 meV. Further asserts compare the gap with a direction-dependent hole mass to a direction-by-direction formula, and a Landau–Zener estimate to direct time evolution. Of the band-structure corrections computed, a 30 percent variation of the inverse hole mass has the largest effect and lowers the global gap to 1.41 meV. The parameters are rough values for the regime of InAs/GaSb double wells, and each neglected effect is computed alone.

## Numerical verification

```python
"""
Result under test: two inverted parabolic bands
    Ec(k) = C k^2/m1,   Ev(k) = D - C k^2/m2,   C = hbar^2/(2 m_e),
coupled by a constant V, have the global gap 4 V sqrt(m1 m2)/(m1 + m2)
when D >= V |m1 - m2| / sqrt(m1 m2).
m1, m2: electron and hole masses in units of m_e; D: band overlap;
k: in-plane wavevector. Energies are in meV, lengths in nm.
The reference side is numerical diagonalisation on a grid of k.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

MEV = 1e-3 * const.e
C = const.hbar**2 / (2 * const.m_e) / MEV * 1e18       # meV nm^2


def crossing_k(m1, m2, D):
    return np.sqrt(D * m1 * m2 / (C * (m1 + m2)))


def half_gap(m1, m2, V):
    return 2 * V * np.sqrt(m1 * m2) / (m1 + m2)


def threshold(m1, m2, V):
    return V * abs(m1 - m2) / np.sqrt(m1 * m2)


def hamiltonian(Ec, Ev, V):
    H = np.zeros((len(Ec), 2, 2))
    H[:, 0, 0] = Ec
    H[:, 1, 1] = Ev
    H[:, 0, 1] = V
    H[:, 1, 0] = V
    return H


def diagonalise(Ec, Ev, V):
    """Both bands and the grid indices of the upper minimum, lower maximum."""
    E = np.linalg.eigvalsh(hamiltonian(Ec, Ev, V))
    return E, int(np.argmin(E[:, 1])), int(np.argmax(E[:, 0]))


def grid(m1, m2, D, points=40001):
    return np.linspace(0, 3 * crossing_k(m1, m2, D), points)


def parabolic(m1, m2, D, V):
    k = grid(m1, m2, D)
    Ec, Ev = C * k**2 / m1, D - C * k**2 / m2
    E, up, low = diagonalise(Ec, Ev, V)
    return k, Ec, Ev, E, up, low


# Edges, gap, positions and composition above the threshold overlap
for m1, m2, D, V in [(0.03, 0.3, 40, 3), (0.2, 0.2, 40, 3),
                     (0.5, 0.05, 40, 3), (0.07, 0.1, 25, 6)]:
    assert D > threshold(m1, m2, V)
    k, Ec, Ev, E, up, low = parabolic(m1, m2, D, V)
    Ex, h = D * m2 / (m1 + m2), half_gap(m1, m2, V)
    # grid error of a flat extremum is below 1e-5 meV here
    assert abs(E[up, 1] - (Ex + h)) < 1e-5
    assert abs(E[low, 0] - (Ex - h)) < 1e-5
    assert abs(np.min(E[:, 1] - E[:, 0]) - 2 * V) < 1e-5
    shift = V * (m2 - m1) / (D * np.sqrt(m1 * m2))
    k0 = crossing_k(m1, m2, D)
    assert abs(k[up] - k0 * np.sqrt(1 - shift)) < 2 * k[1]
    assert abs(k[low] - k0 * np.sqrt(1 + shift)) < 2 * k[1]
    for index, band in [(up, 1), (low, 0)]:
        one = slice(index, index + 1)
        vec = np.linalg.eigh(hamiltonian(Ec[one], Ev[one], V))[1][0]
        assert abs(vec[0, band]**2 - m1 / (m1 + m2)) < 1e-3


# One edge moves to k = 0 below the threshold
def gap_below(m1, m2, D, V):
    return (np.sqrt(D**2 / 4 + V**2)
            - D * abs(m2 - m1) / (2 * (m1 + m2)) + half_gap(m1, m2, V))


for m1, m2 in [(0.03, 0.3), (0.3, 0.03)]:
    V = 3.0
    Dc = threshold(m1, m2, V)
    for ratio in (0.5, 0.98, 1.02):
        k, Ec, Ev, E, up, low = parabolic(m1, m2, ratio * Dc, V)
        gap = E[up, 1] - E[low, 0]
        moving_edge = up if m1 < m2 else low
        if ratio < 1:
            assert moving_edge == 0
            assert abs(gap - gap_below(m1, m2, ratio * Dc, V)) < 1e-5
            assert gap > 2 * half_gap(m1, m2, V)
        else:
            assert moving_edge > 0
            assert abs(gap - 2 * half_gap(m1, m2, V)) < 1e-5

# Worked example: rough regime of an inverted InAs/GaSb double well
m1, m2, D, V = 0.03, 0.3, 40.0, 3.0
k, Ec, Ev, E, up, low = parabolic(m1, m2, D, V)
k0 = crossing_k(m1, m2, D)
Ex = D * m2 / (m1 + m2)
gap = 2 * half_gap(m1, m2, V)
D_small = 5.0
_, _, _, Es, us, ls = parabolic(m1, m2, D_small, V)
gap_small = Es[us, 1] - Es[ls, 0]
density0 = k0**2 / (2 * np.pi) * 1e14                  # cm^-2, two spins

# Coupling proportional to k, equal to V at the crossing
El, ul, ll = diagonalise(Ec, Ev, V * k / k0)
gap_linear = El[ul, 1] - El[ll, 0]

# Electron nonparabolicity with a rough band-gap scale
scale = 400.0
Ec_np = scale / 2 * (np.sqrt(1 + 4 * Ec / scale) - 1)
En, un, ln = diagonalise(Ec_np, Ev, V)
gap_np = En[un, 1] - En[ln, 0]

# Fourfold variation of the inverse hole mass
warp = 0.3
tops, bottoms, pred_top, pred_bottom, crossings = [], [], [], [], []
for angle in np.linspace(0, np.pi / 4, 9):
    mh = m2 / (1 + warp * np.cos(4 * angle))
    _, _, _, Ew, uw, lw = parabolic(m1, mh, D, V)
    bottoms.append(Ew[uw, 1])
    tops.append(Ew[lw, 0])
    cross, h = D * mh / (m1 + mh), half_gap(m1, mh, V)
    crossings.append(cross)
    pred_bottom.append(cross + h)
    pred_top.append(cross - h)
gap_warp = min(bottoms) - max(tops)
assert abs(gap_warp - (min(pred_bottom) - max(pred_top))) < 1e-4
assert gap_warp < gap
cross_spread = max(crossings) - min(crossings)

# Linear spin splitting of the electron band, branch-preserving coupling
alpha = 5.0                                             # meV nm
spin_bottom, spin_top = [], []
for sign in (-1, 1):
    Er, ur, lr = diagonalise(Ec + sign * alpha * k, Ev, V)
    spin_bottom.append(Er[ur, 1])
    spin_top.append(Er[lr, 0])
gap_spin = min(spin_bottom) - max(spin_top)

# Thermal carriers at charge neutrality
kT = const.k * 4.0 / MEV
kT_room = const.k * 300.0 / MEV


def carriers(mu):
    n = np.trapezoid(k * expit((mu - E[:, 1]) / kT), k) / np.pi
    p = np.trapezoid(k * expit((E[:, 0] - mu) / kT), k) / np.pi
    return n * 1e14, p * 1e14


mu = brentq(lambda x: np.subtract(*carriers(x)), Ex - 5, Ex + 5,
            xtol=1e-12)
n_thermal, p_thermal = carriers(mu)
assert abs(n_thermal / p_thermal - 1) < 1e-6

# Electron broadening from mobility (the band edges are mostly hole-like
# for m1 < m2), and potential drop from charge transfer
mobility = 1e5                                          # cm^2/(V s)
tau = m1 * const.m_e * mobility * 1e-4 / const.e
broadening = const.hbar / tau / MEV
eps_r, distance = 15.0, 10.0                            # distance in nm
drop = (const.e * density0 * 1e4 * distance * 1e-9
        / (eps_r * const.epsilon_0) * 1e3)              # meV per charge e


# Passage of one avoided crossing in an in-plane electric field
def landau_zener(field):
    force = field * 1e-4                                # V/cm to meV/nm
    return np.exp(-2 * np.pi * V**2 / (force * 2 * D / k0))


def evolved_probability(field, steps=20000):
    force = field * 1e-4
    dk = 3 * k0 / steps
    ends = np.array([0.0, 3 * k0])
    vectors = np.linalg.eigh(hamiltonian(
        C * ends**2 / m1, D - C * ends**2 / m2, V))[1]
    a, b = complex(vectors[0, 0, 0]), complex(vectors[0, 1, 0])
    mid = (np.arange(steps) + 0.5) * dk
    half = (C * mid**2 * (1 / m1 + 1 / m2) - D) / 2
    w = np.sqrt(half**2 + V**2)
    cosines = np.cos(w * dk / force)
    sines = np.sin(w * dk / force) / w
    for c, s, q in zip(cosines.tolist(), sines.tolist(), half.tolist()):
        a, b = (c * a - 1j * s * (q * a + V * b),
                c * b - 1j * s * (V * a - q * b))
    assert abs(abs(a)**2 + abs(b)**2 - 1) < 1e-9
    upper = vectors[1, :, 1]
    return abs(upper[0] * a + upper[1] * b)**2


P_evolved = evolved_probability(1000.0)
# curvature of the bands corrects the linear-crossing estimate slightly
assert abs(P_evolved - landau_zener(1000.0)) < 0.02

print(f"electron mass m1 = {m1:.2f} m_e")
print(f"hole mass m2 = {m2:.2f} m_e")
print(f"overlap = {D:.1f} meV")
print(f"coupling V = {V:.1f} meV")
print(f"hbar^2/(2 m_e) = {C:.3f} meV nm^2")
print(f"crossing wavevector = {k0:.4f} nm^-1")
print(f"crossing energy above electron edge = {Ex:.3f} meV")
print(f"density at crossing = {density0:.3e} cm^-2")
print(f"upper-band minimum at k = {k[up]:.4f} nm^-1")
print(f"lower-band maximum at k = {k[low]:.4f} nm^-1")
print(f"upper edge from crossing = {E[up, 1] - Ex:.4f} meV")
print(f"lower edge from crossing = {E[low, 0] - Ex:.4f} meV")
print(f"electron weight at both edges = {m1 / (m1 + m2):.4f}")
print(f"gap, formula = {gap:.4f} meV")
print(f"gap, diagonalisation = {E[up, 1] - E[low, 0]:.4f} meV")
print(f"gap, formula, converted = {gap / 1000:.6f} eV")
print(f"smallest vertical gap = {np.min(E[:, 1] - E[:, 0]):.4f} meV")
print(f"threshold overlap = {threshold(m1, m2, V):.3f} meV")
print(f"small overlap tried = {D_small:.1f} meV")
print(f"gap at small overlap = {gap_small:.4f} meV")
print("Neglected effects, each taken alone:")
print(f"gap with coupling linear in k = {gap_linear:.4f} meV")
print(f"nonparabolicity energy scale = {scale:.0f} meV")
print(f"gap with nonparabolic electrons = {gap_np:.4f} meV")
print(f"inverse hole-mass variation = +/-{100 * warp:.0f} percent")
print(f"crossing-energy spread = {cross_spread:.4f} meV")
print(f"global gap with warping = {gap_warp:.4f} meV")
print(f"spin-splitting coefficient = {alpha:.1f} meV nm")
print(f"spin splitting at crossing = {2 * alpha * k0:.4f} meV")
print(f"global gap with spin splitting = {gap_spin:.4f} meV")
print(f"kT at 4 K = {kT:.4f} meV")
print(f"kT at 300 K = {kT_room:.3f} meV")
print(f"thermal electrons at 4 K = {n_thermal:.3e} cm^-2")
print(f"mobility = {mobility:.1e} cm^2/(V s)")
print(f"electron broadening hbar/tau = {broadening:.4f} meV")
print(f"relative permittivity = {eps_r:.1f}")
print(f"charge separation = {distance:.1f} nm")
print(f"charge-transfer energy drop = {drop:.2f} meV")
print(f"tunnelling at 1000 V/cm, evolved = {P_evolved:.4f}")
print(f"tunnelling at 1000 V/cm, estimate = {landau_zener(1000.0):.4f}")
print(f"tunnelling at 100 V/cm, estimate = {landau_zener(100.0):.2e}")
print("all good")
```

It prints:

```
electron mass m1 = 0.03 m_e
hole mass m2 = 0.30 m_e
overlap = 40.0 meV
coupling V = 3.0 meV
hbar^2/(2 m_e) = 38.100 meV nm^2
crossing wavevector = 0.1692 nm^-1
crossing energy above electron edge = 36.364 meV
density at crossing = 4.557e+11 cm^-2
upper-band minimum at k = 0.1501 nm^-1
lower-band maximum at k = 0.1864 nm^-1
upper edge from crossing = 1.7249 meV
lower edge from crossing = -1.7249 meV
electron weight at both edges = 0.0909
gap, formula = 3.4498 meV
gap, diagonalisation = 3.4498 meV
gap, formula, converted = 0.003450 eV
smallest vertical gap = 6.0000 meV
threshold overlap = 8.538 meV
small overlap tried = 5.0 meV
gap at small overlap = 3.5845 meV
Neglected effects, each taken alone:
gap with coupling linear in k = 3.4400 meV
nonparabolicity energy scale = 400 meV
gap with nonparabolic electrons = 3.6870 meV
inverse hole-mass variation = +/-30 percent
crossing-energy spread = 1.9849 meV
global gap with warping = 1.4131 meV
spin-splitting coefficient = 5.0 meV nm
spin splitting at crossing = 1.6921 meV
global gap with spin splitting = 3.2967 meV
kT at 4 K = 0.3447 meV
kT at 300 K = 25.852 meV
thermal electrons at 4 K = 9.527e+08 cm^-2
mobility = 1.0e+05 cm^2/(V s)
electron broadening hbar/tau = 0.3859 meV
relative permittivity = 15.0
charge separation = 10.0 nm
charge-transfer energy drop = 54.97 meV
tunnelling at 1000 V/cm, evolved = 0.3032
tunnelling at 1000 V/cm, estimate = 0.3024
tunnelling at 100 V/cm, estimate = 6.39e-06
all good
```
